\section*{Asymmetric defect count and residual resistivity of off-stoichiometric B2 aluminides}

A B2 aluminide MAl, where M is a metal such as Ni, can absorb a composition error in two ways. Extra M atoms can sit on Al sites, or M sites can stay empty. The two ways produce different numbers of scatterers for the same error. Let $d\ge 0$ be the excess of the majority element above the atomic fraction $1/2$. The defect fractions per lattice site are then
\begin{equation}
c_A=d \quad\text{(M-rich)},\qquad
c_V=\frac{2d}{1+2d}\quad\text{(Al-rich)},
\label{eq:main}
\end{equation}
where $c_A$ counts M antisites and $c_V$ counts M vacancies. The derivation below obtains these fractions by counting atoms, and then converts them into a residual resistivity with a V-shaped minimum at stoichiometry.

\section*{1. Premises and conventions}

\textbf{Lattice.} The B2 structure consists of two interpenetrating simple cubic sublattices with $N$ sites each. One is the M sublattice and the other is the Al sublattice. The cubic cell holds one site of each kind, so the crystal has $N$ cells and $2N$ lattice sites. A vacant site counts as a lattice site but contributes no atom.

\textbf{Defects.} Two defect species are admitted: M atoms on Al sites (antisites, number $A$) and empty M sites (vacancies, number $V$). Every other site holds its own element. The fractions per lattice site are
\begin{equation}
c_A=\frac{A}{2N},\qquad c_V=\frac{V}{2N}.
\end{equation}

\textbf{Constitutional disorder.} In the crystal described by \eqref{eq:main} the two species do not coexist. The M-rich crystal has antisites and no vacancies, and the Al-rich crystal has vacancies and no antisites. Section 6 relaxes this premise.

\textbf{Composition.} With $x_{\mathrm{Al}}$ the number of Al atoms divided by the number of all atoms, the signed excess is
\begin{equation}
\delta=x_{\mathrm{Al}}-\tfrac12,\qquad d=|\delta|.
\end{equation}
Positive $\delta$ means Al-rich and negative $\delta$ means M-rich. The range considered is $-\tfrac12<\delta<\tfrac12$.

\textbf{Transport.} The residual resistivity is the part due to static disorder. The defects are dilute, randomly placed and scatter independently. Carriers have one isotropic effective mass, one Fermi speed and one density. These quantities, the volume per lattice site and the scattering cross section of each defect species are held fixed as the composition changes.

\section*{2. Counting the atoms}

The M sublattice holds $N-V$ atoms of M. The Al sublattice holds $A$ atoms of M and $N-A$ atoms of Al. The totals are therefore
\begin{align}
N_{\mathrm M}&=N-V+A,\\
N_{\mathrm{Al}}&=N-A,\\
N_{\mathrm M}+N_{\mathrm{Al}}&=2N-V.
\end{align}
The antisites cancel from the last line because an antisite replaces one atom by another. The vacancies remain because each of them removes an atom.

The composition depends on the difference of the two totals:
\begin{equation}
N_{\mathrm{Al}}-N_{\mathrm M}=V-2A .
\label{eq:difference}
\end{equation}
One antisite shifts this difference by two, since an Al atom is lost and an M atom is gained. One vacancy shifts it by one, since an M atom is lost and nothing replaces it. This is the origin of the factor 2 in \eqref{eq:main}.

From the definition of $\delta$,
\begin{equation}
2\delta=2x_{\mathrm{Al}}-1
=\frac{N_{\mathrm{Al}}-N_{\mathrm M}}{N_{\mathrm{Al}}+N_{\mathrm M}}
=\frac{V-2A}{2N-V}.
\end{equation}
Division of numerator and denominator by $2N$ gives the composition constraint
\begin{equation}
2\delta=\frac{c_V-2c_A}{1-c_V}.
\label{eq:constraint}
\end{equation}
It holds for any mixture of the two admitted defects. To solve it for the vacancies, multiply by $1-c_V$ and collect the terms in $c_V$:
\begin{equation}
2\delta+2c_A=c_V(1+2\delta)
\quad\Longrightarrow\quad
c_V=\frac{2(\delta+c_A)}{1+2\delta}.
\label{eq:general}
\end{equation}
The division is allowed because $1+2\delta=2x_{\mathrm{Al}}$ is positive in the stated range.

\section*{3. The two branches}

\textbf{M-rich side.} Here $\delta=-d$ and $c_V=0$. Equation \eqref{eq:constraint} becomes $-2d=-2c_A$, so
\begin{equation}
c_A=d .
\end{equation}
The relation is linear because the number of atoms stays at $2N$.

\textbf{Al-rich side.} Here $\delta=d$ and $c_A=0$. Equation \eqref{eq:general} becomes
\begin{equation}
c_V=\frac{2d}{1+2d}.
\label{eq:vacancy}
\end{equation}
The denominator appears because the vacancies reduce the number of atoms over which the composition is taken.

The end points check both formulas. For $d\to\tfrac12$ on the M-rich side, $c_A\to\tfrac12$: half of all lattice sites are antisites, so M fills the whole Al sublattice and no Al is left. For $d\to\tfrac12$ on the Al-rich side, $c_V\to\tfrac12$: the whole M sublattice is empty and no M is left. These end points test the counting, while the transport premise of dilute defects confines the resistivity formulas to small fractions.

\section*{4. Which denominator belongs to the fraction}

The same defects give different fractions when they are referred to atoms or to one sublattice. On the Al-rich side the number of atoms per lattice site is
\begin{equation}
1-c_V=\frac{1}{1+2d},
\end{equation}
so the number of vacancies per atom is $c_V/(1-c_V)=2d$. Each sublattice has half of the lattice sites, which doubles a fraction referred to it. The results are as follows.

\begin{center}
\begin{tabular}{lcc}
\hline
Reference & M antisites (M-rich) & M vacancies (Al-rich)\\
\hline
per lattice site & $d$ & $2d/(1+2d)$\\
per atom & $d$ & $2d$\\
per site of the affected sublattice & $2d$ & $4d/(1+2d)$\\
\hline
\end{tabular}
\end{center}

Scattering depends on the number of defects per volume. Let $\Omega$ be the volume per lattice site, which is half the volume of the cubic cell. The crystal volume is $2N\Omega$, and the defect densities are
\begin{equation}
n_A=\frac{A}{2N\Omega}=\frac{c_A}{\Omega},\qquad
n_V=\frac{V}{2N\Omega}=\frac{c_V}{\Omega}.
\label{eq:density}
\end{equation}
With $\Omega$ fixed, the fraction per lattice site is thus the one that enters the resistivity. Inserting the fraction per atom instead would overstate the vacancy density by the factor $1+2d$.

\section*{5. From defect count to resistivity}

Let $m^*$ be the effective mass, $v_F$ the Fermi speed, $n$ the carrier density and $e$ the elementary charge. Let $\sigma_A$ and $\sigma_V$ be the transport cross sections of one antisite and one vacancy. Independent scattering means that the rates add:
\begin{equation}
\frac1\tau=\frac1{\tau_b}+v_F\left(n_A\sigma_A+n_V\sigma_V\right).
\end{equation}
The background rate $1/\tau_b$ covers all other static scatterers and is taken as independent of composition. The Drude relation $\rho=m^*/(ne^2\tau)$ and \eqref{eq:density} then give
\begin{equation}
\rho=\rho_b+r_Ac_A+r_Vc_V,\qquad
r_j=\frac{m^*v_F\sigma_j}{ne^2\Omega},
\label{eq:rho}
\end{equation}
with $j=A,V$ and $\rho_b=m^*/(ne^2\tau_b)$. Each coefficient $r_j$ is positive and has the unit of a resistivity. It is the added resistivity per unit site fraction, a slope defined in the dilute range.

Insertion of the two branches yields the added resistivity $\Delta\rho=\rho-\rho_b$:
\begin{equation}
\Delta\rho(\delta)=
\begin{cases}
r_A|\delta|, & \delta\le0,\\[4pt]
\dfrac{2r_V\delta}{1+2\delta}, & \delta\ge0 .
\end{cases}
\label{eq:vee}
\end{equation}

\textbf{Slopes at the tip.} The derivative on the M-rich side is $-r_A$. On the Al-rich side the quotient rule gives
\begin{equation}
\frac{d\Delta\rho}{d\delta}
=2r_V\,\frac{(1+2\delta)-2\delta}{(1+2\delta)^2}
=\frac{2r_V}{(1+2\delta)^2},
\end{equation}
which tends to $2r_V$ at $\delta\to0^+$. The slope changes sign abruptly at $\delta=0$, so the curve has a V-shaped minimum there. The ratio of the slope magnitudes is
\begin{equation}
\frac{\text{Al-rich slope}}{\text{M-rich slope}}=\frac{2r_V}{r_A}.
\end{equation}
The slopes are unequal unless $r_A=2r_V$. If one antisite scatters as strongly as one vacancy, the Al-rich arm starts twice as steeply, and the factor 2 comes from counting alone.

\textbf{Curvature.} A second differentiation gives
\begin{equation}
\frac{d^2\Delta\rho}{d\delta^2}=-\frac{8r_V}{(1+2\delta)^3}<0
\qquad(\delta>0).
\end{equation}
The Al-rich arm bends downward, whereas the M-rich arm is straight.

\textbf{Comparison at equal excess.} For two alloys at the same distance $d$ from stoichiometry,
\begin{equation}
\frac{\Delta\rho(+d)}{\Delta\rho(-d)}=\frac{2}{1+2d}\,\frac{r_V}{r_A}.
\label{eq:ratio}
\end{equation}
This ratio equals one at
\begin{equation}
d^\ast=\frac{r_V}{r_A}-\frac12 .
\label{eq:cross}
\end{equation}
Within the formulas \eqref{eq:vee}, three cases follow for $0<d<\tfrac12$. If $r_V\ge r_A$, the Al-rich arm is the higher one throughout. If $r_V\le r_A/2$, the M-rich arm is the higher one throughout. Between these limits the Al-rich arm is higher up to $d^\ast$ and lower beyond it.

\textbf{Composition window.} Suppose a line may gain at most the resistivity $B$ from off-stoichiometry, with $0<B<r_A/2$ and $B<r_V/2$. On the M-rich side the largest allowed excess is $d_{\mathrm M}=B/r_A$. On the Al-rich side, $2r_Vd=B(1+2d)$ gives
\begin{equation}
d_{\mathrm M}=\frac{B}{r_A},\qquad
d_{\mathrm{Al}}=\frac{B}{2(r_V-B)} .
\label{eq:window}
\end{equation}
The upper bounds on $B$ keep both excesses below $\tfrac12$. The permitted window is $-d_{\mathrm M}\le\delta\le d_{\mathrm{Al}}$, and it is in general not centred on stoichiometry.

\section*{6. What coexisting defects do to the V}

Now let antisites and vacancies be present together, for example because disorder was frozen in during cooling. The constraint \eqref{eq:general} still fixes $c_V$ once $\delta$ and $c_A$ are given. Substitution into \eqref{eq:rho} gives
\begin{equation}
\Delta\rho=r_Ac_A+\frac{2r_V(\delta+c_A)}{1+2\delta}.
\end{equation}
At fixed composition its derivative with respect to $c_A$ is
\begin{equation}
\left(\frac{\partial\Delta\rho}{\partial c_A}\right)_{\delta}
=r_A+\frac{2r_V}{1+2\delta}>0 .
\end{equation}
The added resistivity therefore rises with $c_A$, and its minimum lies at the smallest permitted $c_A$. Two conditions bound $c_A$ from below: $c_A\ge0$ by definition, and $c_A\ge-\delta$ because $c_V$ cannot be negative. The smallest value is zero for $\delta\ge0$ and $|\delta|$ for $\delta\le0$. These are the two branches of Section 3.

Equation \eqref{eq:vee} is thus the lower bound of the added resistivity for every mixture of the two species under the transport premises. At stoichiometry, \eqref{eq:general} reduces to $c_V=2c_A$. Each antisite is then accompanied by two vacancies, a combination called a triple defect. A fraction $c_A=t$ of such antisites raises the tip of the V by
\begin{equation}
\Delta\rho(0)=(r_A+2r_V)\,t .
\end{equation}

\section*{7. Numerical illustration: NiAl with 52 percent Al}

Take a model NiAl line that obeys the premises of Section 1, with Ni as the metal M. Its Al content is 52 percent, so the excess is $d=$ 0.020 on the Al-rich side. Equation \eqref{eq:vacancy} gives a vacancy fraction of
\[
c_V=\frac{2d}{1+2d}=\text{0.0385},
\]
or 3.85 percent of all lattice sites. Referred to the Ni sublattice, the vacant share is 7.69 percent.

A direct count confirms this. The number of cells per vacancy is $1/(2c_V)=$ 13. Such a block has 13 Al atoms and 12 Ni atoms, and the Al share of these atoms is 52 percent. The mirror alloy with 52 percent Ni has an antisite fraction of 0.020. The Al-rich alloy therefore contains 1.92 times as many defects per lattice site as its mirror.

For the resistivity, assume the coefficients $r_A=$ 400 $\mu\Omega\,$cm and $r_V=$ 500 $\mu\Omega\,$cm per unit site fraction. They are parameters of the model, and the resistivities below are calculated from them.

\begin{center}
\begin{tabular}{lcc}
\hline
Quantity & 52 percent Al & 52 percent Ni\\
\hline
Defect species & Ni vacancy & Ni antisite\\
Fraction per lattice site & 0.0385 & 0.0200\\
$\Delta\rho$ ($\mu\Omega\,$cm) & 19.2 & 8\\
\hline
\end{tabular}
\end{center}

The ratio of the two added resistivities is 2.40. It combines the counting factor $2/(1+2d)=$ 1.92 with the assumed scattering ratio $r_V/r_A=$ 1.25. At the tip of the V the slope ratio is $2r_V/r_A=$ 2.50.

Finally, set the budget $B$ in \eqref{eq:window} equal to the added resistivity of the Al-rich line. The M-rich limit is then $d_{\mathrm M}=$ 0.0481, which corresponds to 54.8 percent Ni. In this model, an Al excess of 2.0 percentage points costs as much residual resistivity as a Ni excess of 4.81 percentage points.